# Logarithmic Lattice Energy, the Dedekind Eta Function and the Triangular Cell

## Definitions and conventions

Identical charges $q$ sit on a planar Bravais lattice, one per cell of area $A$, in a uniform background of density $-q/A$. Two charges at distance $r$ have energy $-q^2\ln r$, with $r$ measured in a fixed unit of length. For parallel line charges, $q^2$ is an energy per unit length.

The lattice vectors, written as complex numbers, are

$$R=\sqrt{A/y}\,(n+m\tau),\qquad \tau=x+iy,\quad y>0, \tag{1}$$

with integers $m,n$. The number $\tau$ fixes the shape of the cell and $A$ its size. A prime on a sum omits the zero vector, and $\gamma$ is Euler's constant.

Let $G$ be the periodic function with zero mean that solves

$$-\Delta G=2\pi\Big(\sum_R\delta(\mathbf r-\mathbf R)-\frac1A\Big),\qquad G(\mathbf r)=\frac{2\pi}{A}\sum_{\mathbf k}{}'\,\frac{e^{i\mathbf k\cdot\mathbf r}}{k^2}. \tag{2}$$

The potential of the whole system is $qG$. Near a charge $G\simeq-\ln r$, which is that charge's own potential. The potential at a charge due to everything else is therefore $qM$, with

$$M=\lim_{r\to0}\,[G(\mathbf r)+\ln r]. \tag{3}$$

The energy per cell is half the charge times the potential, without the self-energy of the point charge:

$$u=\tfrac12\Big[q\cdot qM-\frac qA\int_{\rm cell}qG\,d^2r\Big]=\tfrac12q^2M. \tag{4}$$

The integral vanishes because $G$ has zero mean. A constant added to the potential would change the two terms by opposite amounts, so neutrality makes $u$ independent of that choice.

## From the potential to a zeta sum

The sum in (2) diverges at $\mathbf r=0$. The heat kernel of the lattice has two forms, related by Poisson summation:

$$K(t,\mathbf r)=\frac1A\sum_{\mathbf k}e^{i\mathbf k\cdot\mathbf r-k^2t}=\frac1{4\pi t}\sum_R e^{-|\mathbf r-\mathbf R|^2/4t}. \tag{5}$$

Since $1/k^2=\int_0^\infty e^{-k^2t}dt$, we have $G=2\pi\int_0^\infty(K-1/A)\,dt$. Split the integral at any $T>0$, and for $t<T$ separate the term $\mathbf R=0$. That term contributes, with $v=r^2/4t$,

$$\frac12\int_0^T e^{-r^2/4t}\frac{dt}t=\frac12\int_{r^2/4T}^\infty\frac{e^{-v}}v\,dv\;\to\;-\frac\gamma2-\ln r+\ln2+\frac12\ln T \tag{6}$$

as $r\to0$. The $-\ln r$ cancels in (3). The rest is regular at $r=0$, and

$$M=2\pi F+\tfrac12\ln T+\ln2-\tfrac\gamma2, \tag{7}$$

$$F=\int_0^T\!\Big[K(t,0)-\frac1{4\pi t}\Big]dt-\frac TA+\int_T^\infty\!\Big[K(t,0)-\frac1A\Big]dt. \tag{8}$$

Now take $Z(s)=\sum'k^{-2s}$, which converges for $s>1$. From $\Gamma(s)k^{-2s}=\int_0^\infty t^{s-1}e^{-k^2t}dt$ and the same split,

$$\frac{\Gamma(s)Z(s)}A=\int_0^T\!t^{s-1}\Big[K-\frac1{4\pi t}\Big]dt+\frac{T^{s-1}}{4\pi(s-1)}-\frac{T^s}{sA}+\int_T^\infty\!t^{s-1}\Big[K-\frac1A\Big]dt, \tag{9}$$

where $K$ is taken at $\mathbf r=0$. Put $s=1+\epsilon$. The right side is $1/(4\pi\epsilon)+\ln T/(4\pi)+F+O(\epsilon)$, and $1/\Gamma(1+\epsilon)=1+\gamma\epsilon+O(\epsilon^2)$. Hence

$$\frac{2\pi}AZ(1+\epsilon)=\frac1{2\epsilon}+\frac\gamma2+\frac12\ln T+2\pi F+O(\epsilon). \tag{10}$$

Comparison with (7) removes $T$ and $F$ together:

$$M=\lim_{\epsilon\to0^+}\Big[\frac{2\pi}AZ(1+\epsilon)-\frac1{2\epsilon}\Big]+\ln2-\gamma. \tag{11}$$

Dropping the pole alone would give the right differences between shapes but a wrong absolute energy. The constant $\ln2-\gamma$ ties the zeta sum to the potential $-\ln r$.

The reciprocal lattice is the direct lattice turned by $90^\circ$ and multiplied by $2\pi/A$. Indeed, the scalar product of such a vector with a lattice vector is $2\pi/A$ times a cross product of two lattice vectors, hence a multiple of $2\pi$. The cell area $(2\pi/A)^2A=4\pi^2/A$ shows that no reciprocal vector is missed. Therefore $k^2=4\pi^2|m\tau+n|^2/(Ay)$, and

$$Z(s)=\Big(\frac A{4\pi^2}\Big)^sE(\tau,s),\qquad E(\tau,s)=\sum_{m,n}{}'\frac{y^s}{|m\tau+n|^{2s}}. \tag{12}$$

## Kronecker's first limit formula

We need $E$ near $s=1$. The terms with $m=0$ give $2y^s\zeta(2s)$, which tends to $\pi^2y/3$. For $m\neq0$ put $b=|m|y$ and apply Poisson summation to the sum over $n$:

$$\sum_n\frac1{[(n+mx)^2+b^2]^s}=\sum_pe^{2\pi ipmx}I_p,\qquad I_p=\int_{-\infty}^\infty\frac{e^{-2\pi ipt}}{(t^2+b^2)^s}\,dt. \tag{13}$$

**The terms $p=0$.** Here $I_0=b^{1-2s}\sqrt\pi\,\Gamma(s-\frac12)/\Gamma(s)$. Summed over $m\ne0$ and multiplied by $y^s$, they give

$$2y^{1-s}\sqrt\pi\,\frac{\Gamma(s-\frac12)}{\Gamma(s)}\,\zeta(2s-1). \tag{14}$$

With $s=1+\epsilon$ and $\psi(\frac12)-\psi(1)=-2\ln2$, where $\psi=\Gamma'/\Gamma$, the ratio of gamma functions is $\sqrt\pi(1-2\epsilon\ln2)$ to first order. Also $\zeta(1+2\epsilon)=1/(2\epsilon)+\gamma+O(\epsilon)$. So (14) equals

$$2\pi(1-\epsilon\ln y)(1-2\epsilon\ln2)\Big(\frac1{2\epsilon}+\gamma\Big)=\frac\pi\epsilon+2\pi\gamma-\pi\ln y-2\pi\ln2+O(\epsilon). \tag{15}$$

**The terms $p\ne0$.** For $p>0$ move the contour to $t=v-ib/2$. There the exponential has modulus $e^{-\pi pb}$, and $|t^2+b^2|\ge v^2+\frac34b^2$. For $1\le s\le2$ this bounds $|I_p|$ by a constant times $b^{1-2s}e^{-\pi pb}$. The case $p<0$ is the mirror image. The double sum over $m$ and $p$ thus converges uniformly, and $s=1$ may be set term by term. The residue at $t=-ib$ gives $I_p=(\pi/b)e^{-2\pi|p|b}$. With $Q=e^{2\pi i\tau}$, the four sign combinations of $m$ and $p$ give $Q^{mp}$ twice and its conjugate twice:

$$y\sum_{m,p\ge1}\frac\pi{my}\,4\,{\rm Re}\,Q^{mp}=-4\pi\sum_{p\ge1}\ln|1-Q^p|, \tag{16}$$

because $\sum_mQ^{pm}/m=-\ln(1-Q^p)$.

The Dedekind eta function is $\eta(\tau)=e^{i\pi\tau/12}\prod_{n\ge1}(1-Q^n)$, so

$$-4\pi\ln|\eta|=\frac{\pi^2y}3-4\pi\sum_{n\ge1}\ln|1-Q^n|. \tag{17}$$

These are the $m=0$ term and (16). Adding (15) gives Kronecker's first limit formula,

$$E(\tau,1+\epsilon)=\frac\pi\epsilon+2\pi\big[\gamma-\ln2-\ln(\sqrt y\,|\eta(\tau)|^2)\big]+O(\epsilon). \tag{18}$$

## The energy

By (12), $(2\pi/A)Z(1+\epsilon)=(1/2\pi)(A/4\pi^2)^\epsilon E(\tau,1+\epsilon)$. The factor $1+\epsilon\ln(A/4\pi^2)$ meets the pole $\pi/\epsilon$ and leaves $\frac12\ln(A/4\pi^2)$. In (11) the constants $\gamma-\ln2$ and $\ln2-\gamma$ cancel, and

$$M=\frac12\ln\frac A{4\pi^2}-\ln\big(\sqrt y\,|\eta(\tau)|^2\big),\qquad u=\frac{q^2}2M. \tag{19}$$

Size and shape separate. Since $u$ falls without limit as $A\to0$, a comparison of shapes has meaning at fixed area.

For a long cell, $y\gg1$, the product in $\eta$ tends to one and

$$M\simeq\ln\frac a{2\pi}+\frac{\pi y}6,\qquad a=\sqrt{A/y}. \tag{20}$$

The charges then form dense rows of spacing $a$, a distance $d=ya$ apart. A single row along the real axis, with a charge at $z=0$, has potential $-\ln|2\sin(\pi z/a)|$ at complex position $z$, if the constant is chosen to make its mean along the row zero. Removing the charge's own $-\ln|z|$ and letting $z\to0$ leaves $-\ln(2\pi/a)$, the first term. The second is the potential $\pi d/(6a)$ at a uniformly charged line in its neutralising strip. For $y=2$, $A=1$, (20) gives $-2.1845+1.0472=-1.1373$, and (19) gives $-1.1372$.

## The triangular cell has the lowest energy

Write $M=\frac12\ln(A/4\pi^2)-\frac12h$ with

$$h(x,y)=\ln(y|\eta|^4)=\ln y-\frac{\pi y}3+2\sum_{n\ge1}\ln|1-Q^n|^2. \tag{21}$$

We must maximise $h$.

**Reduction.** The sum $E$ depends on the lattice through its lengths at unit area, not on the basis. By (18) the same holds for $h$, so $h$ is unchanged by $\tau\to\tau+1$ and $\tau\to-1/\tau$. Take a shortest lattice vector as the first basis vector, complete the basis, and add multiples of the first vector to the second until $|x|\le\frac12$. The second vector is no shorter than the first, so $|\tau|\ge1$. A reflection $x\to-x$ conjugates $Q$ and leaves $h$ unchanged. Every shape is thus found in $0\le x\le\frac12$, $|\tau|\ge1$, where $y\ge\sqrt3/2$.

**Shear at fixed $y$.** Let $r=e^{-2\pi y}$ and $\theta=2\pi x$. From $|1-Q^n|^2=1-2r^n\cos n\theta+r^{2n}$,

$$\frac{\partial h}{\partial x}=8\pi\sum_{n\ge1}\frac{n\,r^n\sin n\theta}{|1-Q^n|^2}. \tag{22}$$

For $0<x<\frac12$ the first term is at least $8\pi r\sin\theta/(1+r)^2$. Since $|\sin n\theta|\le n\sin\theta$, the others together are at most $8\pi\sin\theta\sum_{n\ge2}n^2r^n/(1-r^n)^2$. The ratio of the second bound to the first grows with $r$. At the largest allowed value, $r=e^{-\pi\sqrt3}=0.00433$, it is 0.018. So $h$ rises strictly with $x$, and at each $y\ge\sqrt3/2$ its largest value lies at $x=\frac12$.

**Stretch along $x=\frac12$.** Here $Q=-r\equiv w$ and $dw/dy=-2\pi w$. With $g(y)=h(\frac12,y)$,

$$g'=\frac1y-\frac\pi3+8\pi\sum_{n\ge1}\frac{n\,w^n}{1-w^n},\qquad g''=-\frac1{y^2}-16\pi^2\sum_{n\ge1}\frac{n^2w^n}{(1-w^n)^2}. \tag{23}$$

Even $n$ make $g''$ more negative. Odd $n$ have $w^n=-r^n$ and denominators above one, so

$$y^2g''\le-1+16\pi^2y^2\sum_{n\ \rm odd}n^2e^{-2\pi ny}. \tag{24}$$

Each $y^2e^{-2\pi ny}$ decreases for $y>1/(\pi n)$, hence throughout our range. At $y=\sqrt3/2$ the last term of (24) is 0.513, so $g''<0$ for all $y\ge\sqrt3/2$.

The slope at the lower end follows from symmetry. The map $\tau\to1-1/\tau$ leaves $h$ unchanged and fixes $\tau_0=e^{i\pi/3}$. Its derivative there, $1/\tau_0^2=e^{-2\pi i/3}$, is a rotation by $120^\circ$. The gradient of $h$ at $\tau_0$ must be invariant under this rotation, so it is zero. Thus $g'(\sqrt3/2)=0$, and $g''<0$ makes $g$ decrease strictly above that point. Therefore

$$M(\tau)\ge M(e^{i\pi/3})\quad\text{at fixed }A, \tag{25}$$

with equality for the triangular lattice alone, up to rotation, reflection and choice of basis. The proof compares lattices with one charge per cell. It does not treat arrangements with several charges per cell.

**Curvatures.** Since $\ln|\eta|$ is harmonic, (19) gives

$$y^2(M_{xx}+M_{yy})=\tfrac12. \tag{26}$$

No shape is a local maximum of the energy. At the triangular point threefold symmetry makes the two curvatures equal, $y^2M_{xx}=y^2M_{yy}=\frac14$. A small shear $\alpha$ changes $x$ by $\alpha y$ and raises $M$ by $\alpha^2/8$. The energy density is then $q^2\alpha^2/(16A)$, which corresponds to a shear modulus $q^2/(8A)$. At the square point $\tau=i$ the map $\tau\to-1/\tau$ reverses the gradient, which must vanish. Finite differences give curvatures $-0.149$ along $|\tau|=1$ and $0.649$ in $\ln y$, with sum $\frac12$ as (26) requires. The square is a saddle, unstable towards a rhombus.

## Numbers, and an example with flux lines

In a superconductor with penetration depth $\lambda$, parallel flux lines repel with energy $2\varepsilon_0K_0(r/\lambda)$ per unit length in the London model, where $\varepsilon_0=\Phi_0^2/(4\pi\mu_0\lambda^2)$ and $\Phi_0=h_{\rm P}/2e$, with $h_{\rm P}$ Planck's constant. The energy per line is $\varepsilon_0\sum'K_0(R/\lambda)$. Because $(-\Delta+\lambda^{-2})K_0(r/\lambda)=2\pi\delta$, the periodic sum has Fourier weights $(2\pi/A)/(k^2+\lambda^{-2})$. Subtract the self term, use $K_0(r/\lambda)\simeq-\ln(r/2\lambda)-\gamma$, and expand for $k\lambda\gg1$:

$$\sum_R{}'K_0\Big(\frac R\lambda\Big)=\frac{2\pi\lambda^2}A+M-\ln2\lambda+\gamma-\frac{2\pi}{A\lambda^2}\sum_{\mathbf k}{}'\frac1{k^4}+\dots \tag{27}$$

The first term, times $\varepsilon_0$, is the mean magnetic energy $B^2A/2\mu_0$. It does not depend on shape, and setting it aside has the effect of a background. The field fixes $A=\Phi_0/B$, so to leading order the lattice can lower its energy through $M(\tau)$ alone.

Take $\lambda=200$ nm, coherence length $\xi=8$ nm and $B=0.5$ T. The two lengths are rough low-temperature values for 2H-NbSe$_2$ with the field along its hexagonal axis. A temperature of 4.2 K is used below only for the thermal energy and for an estimate of the changes on warming. Then $A=2067.8\ \text{T nm}^2/0.5\ \text{T}=4136$ nm$^2$, the triangular spacing is 69 nm, and $\varepsilon_0=42.3$ meV/nm. Evaluating the eta product gives, with the last column at fixed $A$:

| Cell | $y\lvert\eta\rvert^4$ | $M$ at $A=1$ | Excess (meV/nm) |
|---|---|---|---|
| triangular | 0.3558 | −1.3211 | 0 |
| rhombic, 75° | 0.3515 | −1.3151 | 0.26 |
| square | 0.3483 | −1.3105 | 0.45 |
| rectangular, 2:1 | 0.2463 | −1.1372 | 7.8 |

For the square, $42.3\times0.0106=0.45$ meV/nm. These energies scale as $\lambda^{-2}$, so their digits are only as good as $\lambda$: the gap would be 1.1 meV/nm for $\lambda=125$ nm and 0.29 meV/nm for $\lambda=250$ nm. The mean magnetic energy is about 2570 meV/nm, so shape is decided by a very small part of the total. For charges, the triangular row gives $u=-0.6606\,q^2$ at $A=1$, or $-0.3744\,q^2$ when the unit of length is the radius of a disc of area $A$.

Several omitted effects can be sized. Direct summation of $K_0$ at finite $\lambda$ lowers the square–triangular gap by about 1%. If the finite cores are modelled by a Gaussian factor $e^{-k^2\xi^2}$ in the interaction between two lines, setting $T=\xi^2$ in (8) shows that $M$ shifts by $2\pi\xi^2/A=0.097$, apart from terms of order $e^{-R^2/4\xi^2}$. This is nine times the gap of 0.0106, but it is common to all shapes. Weakening of the order parameter, estimated as $B/B_{c2}$ with $B_{c2}=\Phi_0/2\pi\xi^2=5.1$ T, is about 10%. The Gaussian factor does not describe this effect, which does change the gap. In Ginzburg–Landau theory with $\lambda\gg\xi$, solved numerically at $B/B_{c2}=0.097$, the mean $|\psi|^2$ falls by about 16% and the gap by about 6%. That theory is strictly valid near the transition temperature, so these figures are estimates. On warming towards the transition temperature $T_c$ both $\lambda$ and $\xi$ grow. With the common approximate forms $\lambda^{-2}\propto1-t^4$ and $B_{c2}\propto(1-t^2)/(1+t^2)$, where $t$ is the temperature divided by $T_c\approx7.2$ K, the growth of $\lambda$ alone makes the excess energies in the table about 12% smaller at 4.2 K, and $B/B_{c2}$ is about 20%. At that ratio Ginzburg–Landau theory lowers the square–triangular gap by a further 23% or so, about a third in all.

For a clean crystal with a rough critical current density $J_c=10^3$ A/cm$^2$, the pinning energy $J_c\Phi_0\xi$ is 0.001 meV/nm, or 0.2% of the gap. A hundred times larger $J_c$ would bring it to about a quarter of the gap. This compares local energies and does not settle whether order persists over long distances. The thermal energy at 4.2 K, 0.36 meV, equals the low-temperature gap of the table for 0.8 nm of line, so for lines far longer than this the uniform square lattice is strongly disfavoured. That length is not a melting estimate.

The model also assumes isotropy in the plane. The crystal can add a shape-dependent energy, which this model leaves out. If it favoured the square over the triangular lattice by 0.45 meV/nm, the two would have equal energy. A rhombic lattice between them could then lie lower than both, so this number alone does not tell when the square lattice becomes stable.

Numbers in the example were calculated in double precision.
